# Work and phase-space volume in Evans's heat-field dynamics: test program

```python
"""
Evans heat-field dynamics for N identical particles with pair forces.

Result under test, with no thermostat:
  dH0/dt     = V J.F - (P/m).cbar       (equals V J.F when P = 0)
  divergence = (1 - 1/N) P.F/m          (equals 0 when P = 0)
H0: internal energy; V: volume; J: energy flux; F: heat field (1/length);
P: total momentum; m: mass; c_i: force of the field on particle i before
the mean over particles, cbar, is subtracted.
Internal units: m = 1, and for the Lennard-Jones fluid epsilon = sigma = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson

CUT = 2.5
PHI_CUT = 4 * (CUT**-12 - CUT**-6)
SLOPE_CUT = 4 * (-12 * CUT**-13 + 6 * CUT**-7)


def lennard_jones(r2):
    """Shifted-force Lennard-Jones: energy and (d energy/dr)/r."""
    r = np.sqrt(r2)
    inv2 = 1 / r2
    s6 = inv2 * inv2 * inv2
    inside = r2 < CUT**2
    phi = 4 * (s6 * s6 - s6) - PHI_CUT - (r - CUT) * SLOPE_CUT
    slope = (-48 * s6 * s6 + 24 * s6) * inv2 - SLOPE_CUT / r
    return phi * inside, slope * inside


def spring(r2):
    """Harmonic pair energy with unit stiffness."""
    return 0.5 * r2, np.ones_like(r2)


def pair_terms(pos, model, box):
    rij = pos[..., :, None, :] - pos[..., None, :, :]
    if box is not None:
        rij -= box * np.rint(rij / box)
    same = np.eye(pos.shape[-2])
    r2 = np.einsum('...k,...k->...', rij, rij) + 1e6 * same
    phi, slope = model(r2)
    return rij, -slope[..., None] * rij, phi * (1 - same)


def rates(pos, mom, field, model, box=None, subtract=True):
    """Time derivatives of positions and momenta."""
    rij, fij, phi = pair_terms(pos, model, box)
    energy = 0.5 * (mom**2).sum(-1) + 0.5 * phi.sum(-1)
    drive = energy[..., None] * field
    drive = drive + 0.5 * (fij * (rij @ field)[..., None]).sum(-2)
    if subtract:
        drive = drive - drive.mean(-2, keepdims=True)
    return mom, fij.sum(-2) + drive


def rk4(pos, mom, dt, *args):
    a1, b1 = rates(pos, mom, *args)
    a2, b2 = rates(pos + dt / 2 * a1, mom + dt / 2 * b1, *args)
    a3, b3 = rates(pos + dt / 2 * a2, mom + dt / 2 * b2, *args)
    a4, b4 = rates(pos + dt * a3, mom + dt * b3, *args)
    return (pos + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4),
            mom + dt / 6 * (b1 + 2 * b2 + 2 * b3 + b4))


def particle_energy(pos, mom, model, box=None):
    phi = pair_terms(pos, model, box)[2]
    return 0.5 * (mom**2).sum(-1) + 0.5 * phi.sum(-1)


def volume_flux(pos, mom, model, box=None):
    """V J from carried energy plus energy transferred between partners."""
    rij, fij, phi = pair_terms(pos, model, box)
    energy = 0.5 * (mom**2).sum(-1) + 0.5 * phi.sum(-1)
    vsum = mom[..., :, None, :] + mom[..., None, :, :]
    transfer = 0.5 * np.einsum('...k,...k->...', fij, vsum)
    carried = (energy[..., None] * mom).sum(-2)
    return carried + 0.5 * (transfer[..., None] * rij).sum((-3, -2))


rng = np.random.default_rng(7)
ZERO = np.zeros(3)

# ---------- four-particle cluster: flux definition and work law ----------
n4 = 4
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
pos4 = tetra * 1.2 / np.sqrt(8) + 0.02 * rng.normal(size=(n4, 3))
mom4 = 0.4 * rng.normal(size=(n4, 3))
mom4 -= mom4.mean(0)
boosted = mom4 + np.array([0.5, 0.2, -0.3])
field4 = np.array([0.3, -0.2, 0.1])

h = 3e-5
ends = [rk4(pos4, boosted, s * h, ZERO, lennard_jones) for s in (1, -1)]
moment = [(particle_energy(q, p, lennard_jones)[:, None] * q).sum(0)
          for q, p in ends]
flux_fd = (moment[0] - moment[1]) / (2 * h)
flux4 = volume_flux(pos4, boosted, lennard_jones)
flux_error = np.abs(flux_fd - flux4).max()
assert flux_error < 1e-5

ends = [rk4(pos4, boosted, s * h, field4, lennard_jones) for s in (1, -1)]
h0 = [particle_energy(q, p, lennard_jones).sum() for q, p in ends]
power_fd = (h0[0] - h0[1]) / (2 * h)
with_field = rates(pos4, boosted, field4, lennard_jones, None, False)[1]
no_field = rates(pos4, boosted, ZERO, lennard_jones)[1]
cbar = (with_field - no_field).mean(0)
power_flux = flux4 @ field4
power_full = power_flux - boosted.sum(0) @ cbar
assert abs(power_fd - power_full) < 1e-5
assert abs(power_fd - power_flux) > 1e-2   # P = 0 is needed for V J.F alone

# ---------- tangent map: phase volume and symplectic structure ----------
T_MAP, STEPS = 0.5, 200


def tangent_map(pos, mom, field, subtract=True):
    size, eps = pos.size, 3e-6
    z = np.concatenate([pos.ravel(), mom.ravel()])
    shift = eps * np.eye(2 * size)
    batch = np.concatenate([z + shift, z - shift])
    q = batch[:, :size].reshape(-1, *pos.shape)
    p = batch[:, size:].reshape(-1, *pos.shape)
    for _ in range(STEPS):
        q, p = rk4(q, p, T_MAP / STEPS, field, lennard_jones, None, subtract)
    out = np.concatenate([q.reshape(len(q), -1), p.reshape(len(p), -1)], 1)
    return ((out[:2 * size] - out[2 * size:]) / (2 * eps)).T


def log_volume(matrix):
    return np.linalg.slogdet(matrix)[1]


def symplectic_defect(matrix):
    half = len(matrix) // 2
    one, nil = np.eye(half), np.zeros((half, half))
    omega = np.block([[nil, one], [-one, nil]])
    return np.abs(matrix.T @ omega @ matrix - omega).max()


map_rest = tangent_map(pos4, mom4, field4)
log_rest = log_volume(map_rest)
log_boost = log_volume(tangent_map(pos4, boosted, field4))
log_law = (1 - 1 / n4) * boosted.sum(0) @ field4 * T_MAP
assert abs(log_rest) < 2e-5
assert abs(log_boost - log_law) < 2e-5 and abs(log_law) > 0.05

defect_field = symplectic_defect(map_rest)
defect_free = symplectic_defect(tangent_map(pos4, mom4, ZERO))
assert defect_free < 1e-4 and defect_field > 1e-2

log_uncorrected = log_volume(tangent_map(pos4, mom4, field4, False))
q, p = pos4, mom4
divergence = [p.sum(0) @ field4]
for _ in range(STEPS):
    q, p = rk4(q, p, T_MAP / STEPS, field4, lennard_jones, None, False)
    divergence.append(p.sum(0) @ field4)
log_uncorrected_law = simpson(np.array(divergence), dx=T_MAP / STEPS)
assert abs(log_uncorrected - log_uncorrected_law) < 2e-5
assert abs(log_uncorrected) > 5e-3

# ---------- linear response in a canonical ensemble with P = 0 ----------
samples, n3, kt3, weak = 20000, 3, 1.0, 0.01
pos3 = rng.normal(size=(samples, n3, 3)) * np.sqrt(kt3 / n3)
mom3 = rng.normal(size=(samples, n3, 3)) * np.sqrt(kt3)
pos3 -= pos3.mean(1, keepdims=True)
mom3 -= mom3.mean(1, keepdims=True)
steps3, dt3 = 12, 0.05
start_flux = volume_flux(pos3, mom3, spring)[:, 0]
history = [start_flux]
q, p = pos3, mom3
for _ in range(steps3):
    q, p = rk4(q, p, dt3, ZERO, spring)
    history.append(volume_flux(q, p, spring)[:, 0])
correlation = simpson(np.array(history), dx=dt3, axis=0) * start_flux / kt3
driven = []
for sign in (1, -1):
    q, p = pos3, mom3
    for _ in range(steps3):
        q, p = rk4(q, p, dt3, np.array([sign * weak, 0, 0]), spring)
    driven.append(volume_flux(q, p, spring)[:, 0])
response = (driven[0] - driven[1]) / (2 * weak)
std_error = (response - correlation).std() / np.sqrt(samples)
assert std_error < 0.06 * response.mean()
assert abs((response - correlation).mean()) < 4 * std_error

# ---------- worked example: fluid in the regime of liquid methane ----------
sigma = 0.37e-9                       # m, rough
eps_k = 150.0                         # K, rough
mass = 16 * const.atomic_mass         # kg
density = 420.0                       # kg/m^3, rough
temperature = 120.0                   # K
field_si = 0.1e9                      # 1/m
kappa_rough = 0.2                     # W/(m K), rough measured size
run_time, run_steps = 2e-12, 500      # s

eps = const.k * eps_k
tau = sigma * np.sqrt(mass / eps)
mev = const.e * 1e-3
n_mol = 108
box = (n_mol * mass / density)**(1 / 3) / sigma
assert box > 2 * CUT
cell = box / 3
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
corners = np.array([[i, j, k] for i in range(3) for j in range(3)
                    for k in range(3)], float)
pos = ((corners[:, None] + basis).reshape(-1, 3)) * cell
mom = rng.normal(size=(n_mol, 3))
mom -= mom.mean(0)
kt = temperature / eps_k


def forces(x):
    return pair_terms(x, lennard_jones, box)[1].sum(-2)


dt = 0.005
force = forces(pos)
force_squares = []
for step in range(1400):              # melt hot, then hold at temperature
    target = 2.5 if step < 600 else kt
    mom *= np.sqrt(3 * (n_mol - 1) * target / (mom**2).sum())
    mom += dt / 2 * force
    pos = pos + dt * mom
    force = forces(pos)
    mom += dt / 2 * force
    if step >= 1000:
        force_squares.append((force**2).sum(-1).mean())
mom -= mom.mean(0)
mom *= np.sqrt(3 * (n_mol - 1) * kt / (mom**2).sum())
order = abs(np.exp(2j * np.pi / cell * pos.sum(1)).mean())
assert order < 0.4                    # the starting lattice has melted

field = np.array([field_si * sigma, 0, 0])
drive = (rates(pos, mom, field, lennard_jones, box)[1]
         - rates(pos, mom, ZERO, lennard_jones, box)[1])
drive_ratio = np.sqrt((drive**2).sum(-1).mean() / np.mean(force_squares))

# potential energy lost by cutting and shifting the pair potential
rij, _, phi = pair_terms(pos, lennard_jones, box)
r2 = (rij**2).sum(-1) + 1e6 * np.eye(n_mol)
full = np.where(r2 < CUT**2, 4 * (r2**-6 - r2**-3), 0).sum() / (2 * n_mol)
tail = quad(lambda r: 4 * (r**-12 - r**-6) * r * r, CUT, np.inf)[0]
full += 2 * np.pi * n_mol / box**3 * tail
used = phi.sum() / (2 * n_mol)

energy_start = particle_energy(pos, mom, lennard_jones, box).sum()
dt = run_time / tau / run_steps
flux = [volume_flux(pos, mom, lennard_jones, box)[0]]
for _ in range(run_steps):
    pos, mom = rk4(pos, mom, dt, field, lennard_jones, box)
    flux.append(volume_flux(pos, mom, lennard_jones, box)[0])
flux = np.array(flux)
gain = particle_energy(pos, mom, lennard_jones, box).sum() - energy_start
work = simpson(flux * field[0], dx=dt)
throughput = simpson(np.abs(flux * field[0]), dx=dt)
assert abs(gain - work) < 2e-3 * throughput
assert np.abs(mom.sum(0)).max() < 1e-9
t_end = (mom**2).sum() / (3 * (n_mol - 1)) * eps_k

volume = (box * sigma)**3
flux_si = flux * eps * sigma / tau / volume
mean_flux = simpson(flux_si, dx=dt) / (dt * run_steps)
expected = kappa_rough * temperature * field_si**2 * volume * run_time
omega = np.sqrt(np.mean(force_squares) / (3 * kt)) / tau
x = const.hbar * omega / (const.k * temperature)
quantum = x / 2 / np.tanh(x / 2) - 1

print("CLUSTER, 4 particles, reduced units")
print(f"flux: largest error against d(sum r E)/dt = {flux_error:.1e}")
print(f"P not 0: dH0/dt by differences       = {power_fd:.6f}")
print(f"P not 0: V J.F - (P/m).cbar          = {power_full:.6f}")
print(f"P not 0: V J.F alone                 = {power_flux:.6f}")
print(f"duration of tangent map              = {T_MAP:.2f}")
print(f"P = 0: log volume ratio              = {log_rest:.1e}")
print(f"P not 0: P.F/m                       = {boosted.sum(0) @ field4:.4f}")
print(f"P not 0: log volume ratio, numerical = {log_boost:.6f}")
print(f"P not 0: log volume ratio, law       = {log_law:.6f}")
print(f"no mean subtracted: log volume ratio = {log_uncorrected:.6f}")
print(f"no mean subtracted: integral P.F/m   = {log_uncorrected_law:.6f}")
print(f"symplectic defect, field off         = {defect_free:.1e}")
print(f"symplectic defect, field on, P = 0   = {defect_field:.3f}")
print("RESPONSE, 3 particles with springs, reduced units")
print(f"samples = {samples}, time = {steps3 * dt3:.2f}, field = {weak}")
print(f"driven V J_x per unit field          = {response.mean():.3f}")
print(f"time integral of flux correlation/kT = {correlation.mean():.3f}")
print(f"standard error of their difference   = {std_error:.3f}")
print("FLUID in the regime of liquid methane (rough parameters)")
print(f"sigma = {sigma * 1e9:.2f} nm, epsilon/k = {eps_k:.0f} K, "
      f"mass = {mass / const.atomic_mass:.0f} u")
print(f"density = {density:.0f} kg/m3, temperature = {temperature:.0f} K")
print(f"molecules = {n_mol}, box edge = {box * sigma * 1e9:.3f} nm, "
      f"volume = {volume * 1e27:.3f} nm3")
print(f"cutoff radius = {CUT * sigma * 1e9:.3f} nm")
print(f"lattice order left after melting (1 = perfect) = {order:.2f}")
print(f"field = {field_si * 1e-9:.2f} 1/nm, run = {run_time * 1e12:.1f} ps, "
      f"step = {run_time / run_steps * 1e15:.1f} fs")
print(f"gain of internal energy H0   = {gain * eps / mev:.4f} meV")
print(f"time integral of V J.F       = {work * eps / mev:.4f} meV")
print(f"time integral of |V J.F|     = {throughput * eps / mev:.4f} meV")
print(f"mean heat flux in the run    = {mean_flux * 1e-9:.3f} GW/m2")
print(f"rms spread of the heat flux  = {flux_si.std() * 1e-9:.3f} GW/m2")
print(f"lowest, highest heat flux    = {flux_si.min() * 1e-9:.2f}, "
      f"{flux_si.max() * 1e-9:.2f} GW/m2")
print(f"kinetic temperature at end   = {t_end:.1f} K")
print("SIZE OF WHAT IS LEFT OUT OR STRAINED")
print(f"equivalent gradient T F      = {temperature * field_si * 1e-9:.1f} K/nm")
print(f"equivalent drop over the box = "
      f"{temperature * field_si * box * sigma:.1f} K")
print(f"rms drive force / rms molecular force = {drive_ratio:.4f}")
print(f"rough conductivity assumed   = {kappa_rough:.1f} W/(m K)")
print(f"mean work expected from it   = {expected / mev:.1f} meV")
print(f"hbar x Einstein frequency/kT = {x:.2f}")
print(f"quantum excess of vibrational energy = {100 * quantum:.1f} %")
print(f"rotational energy left out   = "
      f"{1.5 * const.k * temperature / mev:.1f} meV per molecule")
print(f"potential energy used        = {used * eps / mev:.1f} meV per molecule")
print(f"same with uncut potential    = {full * eps / mev:.1f} meV per molecule")
print("OK")
```

Printed output:

```
CLUSTER, 4 particles, reduced units
flux: largest error against d(sum r E)/dt = 3.0e-08
P not 0: dH0/dt by differences       = 0.265645
P not 0: V J.F - (P/m).cbar          = 0.265645
P not 0: V J.F alone                 = -0.420503
duration of tangent map              = 0.50
P = 0: log volume ratio              = -5.8e-08
P not 0: P.F/m                       = 0.3200
P not 0: log volume ratio, numerical = 0.120000
P not 0: log volume ratio, law       = 0.120000
no mean subtracted: log volume ratio = -0.135449
no mean subtracted: integral P.F/m   = -0.135449
symplectic defect, field off         = 2.6e-08
symplectic defect, field on, P = 0   = 0.365
RESPONSE, 3 particles with springs, reduced units
samples = 20000, time = 0.60, field = 0.01
driven V J_x per unit field          = 0.656
time integral of flux correlation/kT = 0.661
standard error of their difference   = 0.019
FLUID in the regime of liquid methane (rough parameters)
sigma = 0.37 nm, epsilon/k = 150 K, mass = 16 u
density = 420 kg/m3, temperature = 120 K
molecules = 108, box edge = 1.897 nm, volume = 6.832 nm3
cutoff radius = 0.925 nm
lattice order left after melting (1 = perfect) = 0.10
field = 0.10 1/nm, run = 2.0 ps, step = 4.0 fs
gain of internal energy H0   = 21.2373 meV
time integral of V J.F       = 21.2433 meV
time integral of |V J.F|     = 35.3038 meV
mean heat flux in the run    = 2.491 GW/m2
rms spread of the heat flux  = 4.760 GW/m2
lowest, highest heat flux    = -12.17, 11.50 GW/m2
kinetic temperature at end   = 122.5 K
SIZE OF WHAT IS LEFT OUT OR STRAINED
equivalent gradient T F      = 12.0 K/nm
equivalent drop over the box = 22.8 K
rms drive force / rms molecular force = 0.0120
rough conductivity assumed   = 0.2 W/(m K)
mean work expected from it   = 20.5 meV
hbar x Einstein frequency/kT = 0.75
quantum excess of vibrational energy = 4.7 %
rotational energy left out   = 15.5 meV per molecule
potential energy used        = -54.5 meV per molecule
same with uncut potential    = -73.3 meV per molecule
OK
```
